STUDENT: In the framework that idealises ReO₃ and ScF₃, each octahedron shares every corner with one neighbour. How do its modes and its lattice edge respond if I change one condition at a time?

LECTURER: Count first. Take rigid octahedra on a simple cubic array of spacing a₀, joined by free hinges, with periodic boundaries and a fixed cell. Each octahedron has 3 translations and 3 rotations. It has 6 corners, each shared by two octahedra, and each shared corner must match in 3 components. That makes 6 freedoms and 9 constraints per octahedron.

At each wavevector q the linear constraints form a matrix with 9 rows and 6 columns. If its rank is ρ, there are N₀ = 6 − ρ zero modes and Nss = 9 − ρ states of self-stress, which are sets of corner forces that balance on every octahedron. Hence N₀ − Nss = −3. For N points in d dimensions joined by Nb bars per cell, the same subtraction gives N₀ − Nss = dN − Nb. This is the Maxwell–Calladine count.

STUDENT: With more constraints than freedoms, how can anything move?

LECTURER: The count fixes a difference, not N₀ itself. A zero mode appears when Nss exceeds 3. To find where, let u be the displacement of an octahedron and θ its small rotation. Matching the corner shared by octahedron n and its neighbour n+j along axis j requires

uₙ + (a₀/2) θₙ × eⱼ = uₙ₊ⱼ − (a₀/2) θₙ₊ⱼ × eⱼ.

For a wave with −π < qⱼa₀ ≤ π, write sⱼ = sin(qⱼa₀/2), cⱼ = cos(qⱼa₀/2) and w = −2iu/a₀. Then

sⱼ w + cⱼ θ × eⱼ = 0, for j = x, y, z.

Let q ≠ 0. If sⱼ ≠ 0, the eⱼ component gives wⱼ = 0. If sⱼ = 0, link j forces θ to lie along eⱼ, and the eⱼ component of a link k with sₖ ≠ 0 again gives wⱼ = 0. So w = 0, and cⱼ θ × eⱼ = 0 remains. Rotation about z survives precisely when cₓ = c_y = 0, and likewise for the other axes.

CHANGE 1: THE WAVEVECTOR

STUDENT: Start at R, where q = (π, π, π)/a₀, and shift q_z alone.

LECTURER: Reason first: the shift switches on c_z, which forbids rotations about x and y but not about z. Modes must be lost. Now calculate: at R all three rotations are free, so N₀ = 3 and Nss = 6. After the shift N₀ = 1 and Nss = 4. Shift qₓ off π/a₀ as well, and N₀ = 0 and Nss = 3. These zero modes are the rigid-unit modes.

CHANGE 2: CUT THE LINKS ALONG z

STUDENT: That removes 3 constraints per octahedron. Don't I gain 3 modes?

LECTURER: Some of the removed constraints were redundant, and removing those costs self-stress instead. So expect a gain smaller than 3. Take a q with no component equal to 0 or π/a₀. The x and y links give wₓ = w_y = θ_z = 0 and leave

sₓ w_z = cₓ θ_y and s_y w_z = −c_y θₓ.

Two equations for three unknowns leave one mode, a rippling of each sheet out of its plane. N₀ rises from 0 to 1 and Nss falls from 3 to 1. The difference has risen by 3, as the count demands.

CHANGE 3: TETRAHEDRA FOR OCTAHEDRA

LECTURER: Fewer corners mean fewer constraints, so the difference must rise. With every corner shared by two tetrahedra there are 4 · 3/2 = 6 constraints against 6 freedoms. The framework is isostatic: N₀ − Nss goes from −3 to 0.

STUDENT: I know another threshold, a mean coordination of 2.4. Our octahedral framework has (6 + 3·2)/4 = 3. Shouldn't that forbid the rotations?

LECTURER: That threshold charges for bond angles at every atom. An atom with r neighbours, not all on one line, brings r/2 stretches and 2r − 3 bends, and r/2 + 2r − 3 = 3 gives 2.4 for the mean. Our corner atoms are free hinges and bring no bends. Per cell we have 6 stretches and 9 bends at the central atom, against 12 freedoms. The difference is −3 again, and it still leaves room for modes paid for by self-stress.

CHANGE 4: TEMPERATURE

STUDENT: Heating should lengthen the edge, shouldn't it?

LECTURER: Not through this mode. Rotate neighbours in the xy plane by +φ and −φ about z, with equal angles along z. The in-plane spacing becomes a = a₀ cos φ, which is shorter for either sign of φ. Heating widens the swing, so the mean edge must shrink.

For the size, let the cell follow the tilt and give the hinges an energy κφ²/2 per octahedron, with an assumed κ = 2 eV (φ in radians). Take a periodic block of n = 8 octahedra, freeze all other modes and treat the motion classically at small φ. Equipartition gives ⟨φ²⟩ = k_BT/(nκ), so

(1/a₀) d⟨a⟩/dT = −k_B/(2nκ) = −2.69 × 10⁻⁶ K⁻¹.

Going from 300 K to 400 K changes the mean edge by the fraction −2.69 × 10⁻⁴.

CHANGE 5: PRESSURE

STUDENT: Squeezing ought to jam the octahedra and weaken the effect.

LECTURER: Tilting lowers the volume, and pressure rewards a lower volume. So pressure softens the tilt and strengthens the contraction on heating. The volume per octahedron is a₀³ cos²φ, so the enthalpy per octahedron is

κφ²/2 + p a₀³ cos²φ ≈ p a₀³ + (κ − 2p a₀³) φ²/2.

With an assumed a₀ = 0.4 nm, a pressure of 1 GPa lowers the stiffness from 2 eV to 1.20 eV. The thermal coefficient is multiplied by κ/(κ − 2p a₀³) = 1.67.

STUDENT: And if I keep squeezing?

LECTURER: The stiffness vanishes at p_c = κ/(2a₀³) = 2.50 GPa. Above p_c the untilted cubic framework is a maximum of the enthalpy along φ, so it is unstable. The harmonic coefficient applies below p_c while the tilts remain small.

CHANGE 6: THE SIZE OF THE BLOCK

STUDENT: Then let me return to zero pressure and take a bigger crystal. More rigid-unit modes, more contraction?

LECTURER: More modes, but shared among many more octahedra. In a block of L × L × L octahedra with L even, the condition cₓ = c_y = 0 selects a line of L wavevectors. Three such lines, with one rotation each per wavevector, give 3L modes, while the freedoms number 6L³. The share is 1/(2L²), so the tilt per octahedron must fall.

Now excite all 3L modes, with hinge energy κ|θₙ|²/2 for octahedron n. Each mode holds k_BT/2 of it, so the mean-square tilt per octahedron is

⟨|θ|²⟩ = 3k_BT/(κL²).

Doubling L from 2 to 4 doubles the modes from 6 to 12 and divides the mean-square tilt by 4. At 300 K the root-mean-square tilt falls from 5.64° to 2.82°.

STUDENT: So for L → ∞ their contribution disappears?

LECTURER: In this harmonic model, yes. Any tilt-driven contraction that survives in the infinite crystal must come from modes off those lines, and these can move once the octahedra are given a finite stiffness.